# Where an image energy changes sign behind an oxide-covered metal: a numerical check

```python
"""
Image energy of a point charge q in silicon near an oxide-covered perfect metal.

Geometry: silicon (eps_s) at z > 0, oxide (eps_ox) at -t < z < 0, metal below.
The charge is at z = d; x = d/t; beta = (eps_s-eps_ox)/(eps_s+eps_ox).
Result under test (Gaussian units):
    W = q^2/(4 eps_s t) * F(x),
    F = beta/x - (1-beta^2) * sum_{n>=1} beta^(n-1)/(x+n).
For eps_s > eps_ox, F has one zero x0 (energy changes sign) and one minimum
xm > x0 (force changes sign).  Energies are relative to a charge deep in silicon.
"""
import numpy as np
from scipy import constants as const
from scipy import sparse as sp
from scipy.sparse.linalg import splu
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

ORDERS = np.arange(1, 401)


def beta_of(eps_s, eps_ox):
    return (eps_s - eps_ox) / (eps_s + eps_ox)


def F_series(x, beta):
    return beta / x - (1 - beta**2) * np.sum(beta**(ORDERS - 1.0) / (x + ORDERS))


def F_slope(x, beta):
    return (-beta / x**2
            + (1 - beta**2) * np.sum(beta**(ORDERS - 1.0) / (x + ORDERS)**2))


def energy_zero(beta):
    return brentq(F_series, 1e-3, 100, args=(beta,), xtol=1e-13)


# ---------- Poisson equation on a cylindrical grid, units q = t = 1 ----------
def stiffness(weights):
    n = len(weights)
    diff = sp.diags([-np.ones(n), np.ones(n)], [0, 1], shape=(n, n + 1))
    return diff.T @ sp.diags(weights) @ diff


class PoissonGrid:
    """Finite volumes for psi = potential minus q/(eps_s * distance)."""

    def __init__(self, eps_s, eps_ox):
        self.eps_s, self.eps_ox = eps_s, eps_ox
        stretched = 0.5 * np.sinh(np.linspace(0, 6.4, 181))
        self.rho = stretched
        self.z = np.concatenate([np.linspace(-1, 0, 41), stretched[1:]])
        self.i0 = 40
        mid = 0.5 * (self.rho[1:] + self.rho[:-1])
        self.faces = np.concatenate([[0.0], mid, [self.rho[-1]]])
        area = 0.5 * np.diff(self.faces**2)
        dz = np.diff(self.z)
        eps = np.where(np.arange(len(dz)) < self.i0, eps_ox, eps_s)
        height = np.zeros(len(self.z))
        height[:-1] += 0.5 * eps * dz
        height[1:] += 0.5 * eps * dz
        K = (sp.kron(sp.diags(height), stiffness(mid / np.diff(self.rho)))
             + sp.kron(stiffness(eps / dz), sp.diags(area))).tocsr()
        free = np.ones((len(self.z), len(self.rho)), bool)
        free[0, :] = free[-1, :] = free[:, -1] = False
        self.free = free.ravel()
        inner, outer = np.where(self.free)[0], np.where(~self.free)[0]
        self.coupling = K[inner][:, outer]
        self.lu = splu(K[inner][:, inner].tocsc(), permc_spec="MMD_AT_PLUS_A")

    def induced_on_axis(self, d):
        """Spline of the induced potential on the axis inside silicon."""
        shape = (len(self.z), len(self.rho))
        distance = np.hypot(self.rho[None, :], self.z[:, None] - d).ravel()
        psi = np.zeros(distance.size)
        psi[~self.free] = -1 / (self.eps_s * distance[~self.free])
        source = np.zeros(shape)
        source[self.i0] = ((self.eps_s - self.eps_ox) * d / self.eps_s
                           * -np.diff(1 / np.hypot(self.faces, d)))
        rhs = source.ravel()[self.free] - self.coupling @ psi[~self.free]
        psi[self.free] = self.lu.solve(rhs)
        return CubicSpline(self.z[self.i0:], psi.reshape(shape)[self.i0:, 0])

    def F(self, d):
        return 2 * self.eps_s * float(self.induced_on_axis(d)(d))


# ---------- quadrature over wave number, lengths in nm, energy in eV ----------
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2 in eV nm
nodes, wts = np.polynomial.legendre.leggauss(400)
S_NODES, S_WTS = 20 * (nodes + 1), 20 * wts


def reflection(k, p, eps_s, layers, metal_length):
    """layers: (permittivity, thickness) listed from the metal upwards."""
    if metal_length > 0:
        Y = np.sqrt(k**2 + metal_length**-2)
    else:
        Y = np.full_like(k, 1e12)
    for eps, thick in layers:
        T = np.tanh(k * thick)
        Y = eps * k * (Y + eps * k * T) / (eps * k + Y * T)
    return (eps_s * p - Y) / (eps_s * p + Y)


def W_quad(d, eps_s, layers, kappa=0.0, metal_length=0.0):
    excess = S_NODES / (2 * d)
    k = np.sqrt(excess * (excess + 2 * kappa))
    R = reflection(k, kappa + excess, eps_s, layers, metal_length)
    return (E2 / (4 * eps_s * d) * np.exp(-2 * kappa * d)
            * np.sum(S_WTS * np.exp(-S_NODES) * R))


def crossing_nm(eps_s, layers, **kw):
    return brentq(lambda d: W_quad(d, eps_s, layers, **kw), 0.2, 40)


# ---------- example parameters: rough typical values ----------
eps_s, eps_ox, t, temp = 11.7, 3.9, 2.0, 300.0
oxide = [(eps_ox, t)]
beta = beta_of(eps_s, eps_ox)
scale = E2 / (4 * eps_s * t)
x0 = energy_zero(beta)
xm = brentq(F_slope, 0.3, 100, args=(beta,), xtol=1e-13)
kT = const.k * temp / const.e

# Series against quadrature, and the exact value at x = 1
for x in (0.1, 0.5, x0, 1.0, 3.0, 20.0):
    assert abs(W_quad(x * t, eps_s, oxide) / scale - F_series(x, beta)) < 1e-8
assert abs(W_quad(t, eps_s, oxide) / scale - (2 - 3 * np.log(2))) < 1e-8

# One sign change, one minimum, found by scanning the quadrature
scan = np.geomspace(0.05, 200, 600)
W_scan = np.array([W_quad(x * t, eps_s, oxide) for x in scan])
assert np.count_nonzero(np.diff(np.sign(W_scan))) == 1
assert np.all(np.diff(scan * W_scan) < 0)
assert np.count_nonzero(np.diff(np.sign(np.diff(W_scan)))) == 1
assert abs(scan[np.argmin(W_scan)] / xm - 1) < 0.02 and xm > x0

# Limits of small and large distance
assert abs(W_quad(0.01 * t, eps_s, oxide) / scale * 0.01 / beta - 1) < 0.03
far = 200.0
far_F = W_quad(far * t, eps_s, oxide) / scale
assert abs((far_F + 1 / far) * far**2 / (eps_s / eps_ox) - 1) < 0.05

# No crossing when the insulator has the larger permittivity
for eps_high in (11.7, 20.0):
    assert all(W_quad(x * t, eps_s, [(eps_high, t)]) < 0 for x in scan)

# Crossing moves outward with the permittivity ratio
ratios = (1.5, 2.0, 3.0, 6.0)
ratio_zeros = [crossing_nm(r, [(1.0, 2.0)]) / 2.0 for r in ratios]
assert np.all(np.diff(ratio_zeros) > 0)

# Direct Poisson solution: energy, force and crossing for two ratios
grid_zeros = []
for es, eo in ((eps_s, eps_ox), (12.0, 2.0)):
    grid = PoissonGrid(es, eo)
    b = beta_of(es, eo)
    for x in (0.5, 1.0, 3.0):
        spline = grid.induced_on_axis(x)
        assert abs(2 * es * spline(x) - F_series(x, b)) < 0.01
        assert abs(-4 * es * spline(x, 1) + F_slope(x, b)) < 0.02
    grid_zeros.append(brentq(grid.F, 0.3, 5, xtol=1e-6))
    assert abs(grid_zeros[-1] / energy_zero(b) - 1) < 0.015
    if es == eps_s:
        spline = grid.induced_on_axis(x0)
        field_grid = es / eo * (spline(0.0, 1) + 1 / (es * x0**2))

# Field in the oxide at the silicon side, straight below the charge
k_red = S_NODES / x0
R_red = reflection(k_red, k_red, eps_s, [(eps_ox, 1.0)], 0.0)
field_red = np.sum(S_WTS / x0 * k_red * (1 + R_red) / np.tanh(k_red)
                   * np.exp(-S_NODES)) / eps_s
assert abs(field_grid / field_red - 1) < 0.02
field_oxide = field_red * E2 / t**2 * 10                # MV/cm


# Free carriers in silicon: linear Debye screening, carriers uniform up to the oxide,
# density in cm^-3; only a rough guide where a Debye sphere holds few carriers
def debye_nm(density):
    return np.sqrt(eps_s * kT / (4 * np.pi * E2 * density * 1e-21))


limit_length = eps_s / eps_ox * t
limit_density = eps_s * kT / (4 * np.pi * E2 * limit_length**2) * 1e21
for d in np.geomspace(0.1, 60, 60):
    assert W_quad(d, eps_s, oxide, kappa=1 / debye_nm(1.02 * limit_density)) > 0
assert W_quad(60, eps_s, oxide, kappa=1 / debye_nm(0.5 * limit_density)) < 0

# Sizes of other neglected effects
d0 = x0 * t
assert abs(crossing_nm(eps_s, oxide) - d0) < 1e-6
metal_length, layer_thick, layer_eps, eps_fast = 0.05, 0.3, 7.0, 2.1
d_metal = crossing_nm(eps_s, oxide, metal_length=metal_length)
d_layer = crossing_nm(eps_s, [(eps_ox, t - layer_thick), (layer_eps, layer_thick)])
d_fast = crossing_nm(eps_s, [(eps_fast, t)])
barrier, mass_ox, field_si = 3.1, 0.4, 0.1
decay = np.sqrt(2 * mass_ox * const.m_e * barrier * const.e) / const.hbar * 1e-9
transmission = np.exp(-2 * decay * t)


def thermal_wave(mass):
    return const.h / np.sqrt(2 * np.pi * mass * const.m_e * const.k * temp) * 1e9


print(f"permittivity of silicon, of oxide: {eps_s}, {eps_ox}")
print(f"beta: {beta:.4f}")
print(f"energy zero x0 = d0/t: {x0:.5f}")
print(f"energy zero from Poisson grid, d0/t: {grid_zeros[0]:.4f}")
print(f"energy minimum xm = dm/t: {xm:.4f}")
terms = 0.5**(ORDERS - 1.0) * x0 / (x0 + ORDERS)
print("first five terms of the root sum:", " ".join(f"{v:.5f}" for v in terms[:5]))
print(f"sum of five terms, full sum: {terms[:5].sum():.5f}, {terms.sum():.5f}")
for r, z in zip(ratios, ratio_zeros):
    print(f"eps_s/eps_ox = {r}: d0/t = {z:.4f}")
print(f"oxide thickness: {t} nm; temperature: {temp:.0f} K")
print(f"e^2: {E2:.5f} eV nm")
print(f"energy scale e^2/(4 eps_s t): {scale*1e3:.3f} meV")
print(f"distance of energy zero d0: {d0:.3f} nm")
print(f"distance of energy minimum dm: {xm*t:.3f} nm")
for x in (0.25, 0.5, 1.0, 2.0, xm, 5.0, 10.0):
    f = F_series(x, beta)
    print(f"x = {x:.3f}, d = {x*t:.2f} nm: F = {f:+.4f}, W = {f*scale*1e3:+.3f} meV")
print(f"thermal energy kT: {kT*1e3:.2f} meV")
for density in (1e16, 1e17):
    L = debye_nm(density)
    shifted = crossing_nm(eps_s, oxide, kappa=1 / L)
    print(f"carriers {density:.0e} cm^-3: Debye {L:.1f} nm, linear-screening zero at {shifted:.3f} nm")
print(f"crossing lost in linear screening at Debye length: {limit_length:.2f} nm")
print(f"carrier density at that limit, if uniform up to the oxide: {limit_density:.2e} cm^-3")
print(f"metal screening length {metal_length} nm, unit background permittivity: zero at {d_metal:.3f} nm")
print(f"interface layer {layer_thick} nm, eps {layer_eps}: zero at {d_layer:.3f} nm")
print(f"fast oxide response, eps {eps_fast}: zero at {d_fast:.3f} nm")
print(f"applied field {field_si} MV/cm in Si, energy over d0: {field_si*d0*100:.2f} meV")
print(f"peak oxide field below charge at d0: {field_oxide:.3f} MV/cm")
print(f"oxide barrier, mass for tunnelling: {barrier} eV, {mass_ox} m")
print(f"tunnelling factor through oxide: {transmission:.1e}")
print(f"electron thermal wavelength, mass 0.19 m: {thermal_wave(0.19):.2f} nm")
print(f"electron thermal wavelength, mass 0.92 m: {thermal_wave(0.92):.2f} nm")
print("finished without a failed check")
```

Running it gives:

```
permittivity of silicon, of oxide: 11.7, 3.9
beta: 0.5000
energy zero x0 = d0/t: 0.78248
energy zero from Poisson grid, d0/t: 0.7822
energy minimum xm = dm/t: 2.1435
first five terms of the root sum: 0.43898 0.14061 0.05172 0.02045 0.00846
sum of five terms, full sum: 0.66022, 0.66667
eps_s/eps_ox = 1.5: d0/t = 0.2265
eps_s/eps_ox = 2.0: d0/t = 0.4244
eps_s/eps_ox = 3.0: d0/t = 0.7825
eps_s/eps_ox = 6.0: d0/t = 1.7597
oxide thickness: 2.0 nm; temperature: 300 K
e^2: 1.43996 eV nm
energy scale e^2/(4 eps_s t): 15.384 meV
distance of energy zero d0: 1.565 nm
distance of energy minimum dm: 4.287 nm
x = 0.250, d = 0.50 nm: F = +1.1380, W = +17.507 meV
x = 0.500, d = 1.00 nm: F = +0.2606, W = +4.010 meV
x = 1.000, d = 2.00 nm: F = -0.0794, W = -1.222 meV
x = 2.000, d = 4.00 nm: F = -0.1589, W = -2.444 meV
x = 2.144, d = 4.29 nm: F = -0.1593, W = -2.451 meV
x = 5.000, d = 10.00 nm: F = -0.1211, W = -1.862 meV
x = 10.000, d = 20.00 nm: F = -0.0765, W = -1.176 meV
thermal energy kT: 25.85 meV
carriers 1e+16 cm^-3: Debye 40.9 nm, linear-screening zero at 2.014 nm
carriers 1e+17 cm^-3: Debye 12.9 nm, linear-screening zero at 3.855 nm
crossing lost in linear screening at Debye length: 6.00 nm
carrier density at that limit, if uniform up to the oxide: 4.64e+17 cm^-3
metal screening length 0.05 nm, unit background permittivity: zero at 1.718 nm
interface layer 0.3 nm, eps 7.0: zero at 1.306 nm
fast oxide response, eps 2.1: zero at 3.248 nm
applied field 0.1 MV/cm in Si, energy over d0: 15.65 meV
peak oxide field below charge at d0: 0.864 MV/cm
oxide barrier, mass for tunnelling: 3.1 eV, 0.4 m
tunnelling factor through oxide: 1.2e-10
electron thermal wavelength, mass 0.19 m: 9.87 nm
electron thermal wavelength, mass 0.92 m: 4.49 nm
finished without a failed check
```
